# Why a Narrow Resonance Lowers Andreev Energies Far Below the Gap: a program that tests the result

```python
"""Andreev levels of a noninteracting resonant level between superconductors.

Result under test: with X = sqrt(Delta^2 - E^2), the subgap energy obeys
  E^2 (X+g)^2 = eps^2 X^2 + Delta^2 A^2,
  A^2 = (GL-GR)^2/4 + GL GR cos^2(phi/2),
which is a quartic in X with exactly one positive root.
GL, GR: normal-state widths; g = (GL+GR)/2: half-width of the resonance;
eps: level energy from the Fermi level; phi: phase difference; Delta: gap.
For g << Delta, on resonance with GL = GR: E = g |cos(phi/2)|/(1+g/Delta).
Tests use Delta = 1; the worked example uses meV.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.constants import hbar, h, e, k


def andreev(GL, GR, eps, phi, gap=1.0):
    """Energy and X from the quartic pole equation."""
    GL, GR, eps = GL / gap, GR / gap, eps / gap
    g = (GL + GR) / 2
    roots = np.roots([1, 2*g, g*g + eps*eps - 1, -2*g,
                      -GL*GR*np.sin(phi/2)**2])
    good = roots[(abs(roots.imag) < 1e-9) & (roots.real > 1e-9)].real
    assert len(good) == 1
    X = good[0]
    A2 = (GL-GR)**2/4 + GL*GR*np.cos(phi/2)**2
    return gap*np.sqrt(eps**2*X**2 + A2)/(X+g), gap*X


def inverse_green_det(E, GL, GR, eps, phi):
    """Determinant of the 2x2 Nambu inverse Green function, Delta = 1."""
    E = np.asarray(E, dtype=float)
    X = np.sqrt(1-E**2)
    diagonal = E*(1+(GL+GR)/(2*X))
    pair = (GL*np.exp(1j*phi/2)+GR*np.exp(-1j*phi/2))/(2*X)
    M = np.empty(E.shape+(2, 2), complex)
    M[..., 0, 0] = diagonal-eps
    M[..., 1, 1] = diagonal+eps
    M[..., 0, 1] = -pair
    M[..., 1, 0] = -pair.conj()
    return np.linalg.det(M).real


def discretized(GL, GR, levels, phi, right_signs=(1,), step=0.2):
    """Diagonalize level(s) plus discretized superconducting leads, Delta=1.
    Returns lowest positive energy, weight on level 0, its pair amplitude."""
    n = 2*round(13/step)
    x = (np.arange(n)-(n-1)/2)*step
    xi, width = np.sinh(x), np.cosh(x)*step
    m = len(levels)
    N = m+2*n
    normal = np.diag(np.concatenate([levels, xi, xi])).astype(float)
    for i in range(m):
        coupling = np.concatenate([np.sqrt(GL*width/(2*np.pi)),
                                  right_signs[i]*np.sqrt(GR*width/(2*np.pi))])
        normal[i, m:] = coupling
        normal[m:, i] = coupling
    pair = np.diag(np.concatenate([np.zeros(m),
                                  np.full(n, np.exp(1j*phi/2)),
                                  np.full(n, np.exp(-1j*phi/2))]))
    H = np.block([[normal, pair], [pair.conj().T, -normal]])
    E, v = np.linalg.eigh(H)
    i = np.searchsorted(E, 0)
    weight = abs(v[0, i])**2+abs(v[N, i])**2
    F = np.sum(v[0, :i].conj()*v[N, :i])
    return E[i], weight, abs(F)


def scattering(E, GL, GR, eps):
    a = np.sqrt([GL, GR])
    return np.eye(2)-1j*np.outer(a, a)/(E-eps+1j*(GL+GR)/2)


def round_trip_det(E, phi, S):
    """Bound-state determinant for any energy-dependent S, Delta = 1."""
    R = np.diag(np.exp(1j*np.array([phi, -phi])/2))
    alpha = np.exp(-1j*np.arccos(E))
    return abs(np.linalg.det(np.eye(2)
                             - alpha**2*R@S(-E).conj()@R.conj()@S(E)))


# Normal transmission from wave matching on an infinite chain, hopping 1.
wL, wR, eps = 0.02, 0.03, 3e-4
for E in (-1e-3, 0.0, 3e-4, 1.2e-3):
    z = np.exp(1j*np.arccos(-E/2))
    M = np.array([[1, 0, -wL], [0, 1, -wR], [wL*z, wR*z, E-eps]])
    t = np.linalg.solve(M, np.array([-1, 0, -wL/z]))[1]
    GL, GR = 2*wL**2, 2*wR**2
    T = GL*GR/((E-eps)**2+(GL+GR)**2/4)
    assert abs(abs(t)**2-T) < 2e-3  # finite chain bandwidth

# Pole equation against diagonalization and scattering theory.
max_difference = 0.0
for GL, GR, eps, phi in [(.1, .1, 0, 0), (.1, .1, 0, 2), (.3, .1, .1, 1),
                         (1, 1, 0, 1.5), (.8, .4, .5, 2.5)]:
    E, X = andreev(GL, GR, eps, phi)
    Ed, Wd, _ = discretized(GL, GR, [eps], phi)
    max_difference = max(max_difference, abs(E-Ed))
    assert abs(E-Ed) < 1e-5  # finite band and energy grid

    def S(energy):
        return scattering(energy, GL, GR, eps)
    assert round_trip_det(E, phi, S) < 1e-8
    assert round_trip_det(1.05*E, phi, S) > 1e-4
    if eps == 0 and GL == GR:
        assert abs(Wd-X*X/(X*X-E*E+GL*X)) < 2e-5

# One and only one positive subgap energy, including resonance and phi = 0.
rng = np.random.default_rng(4)
energy_grid = np.sin(np.linspace(1e-5, np.pi/2-1e-4, 2000))
for trial in range(150):
    GL, GR = rng.uniform(.1, 3, 2)
    eps = 0 if trial % 3 == 0 else rng.uniform(-2, 2)
    phi = 0 if trial % 5 == 0 else rng.uniform(0, 2*np.pi)
    values = inverse_green_det(energy_grid, GL, GR, eps, phi)
    assert np.count_nonzero(np.diff(np.sign(values))) == 1
    root = brentq(lambda E: float(inverse_green_det(E, GL, GR, eps, phi)),
                  energy_grid[0], energy_grid[-1], xtol=1e-13)
    assert abs(root-andreev(GL, GR, eps, phi)[0]) < 1e-8

# Limits and inverse solution.
g, phi = .002, 1.0
c, s = np.cos(phi/2), np.sin(phi/2)
excess = andreev(g, g, 0, phi)[0]-g*c/(1+g)
assert abs(excess/(c**3*g**3/2)-1) < .02
assert abs((1-andreev(100, 100, 0, 0)[0])*100**2/2-1) < 2e-3
assert abs(andreev(1000, 1000, 0, phi)[0]-c*(1-s/1000)) < 1e-5
GL, GR, eps = .003, .001, .002
A = np.sqrt((GL-GR)**2/4+GL*GR*c*c)
approx = np.sqrt(eps**2+A**2)/(1+(GL+GR)/2)
assert abs(andreev(GL, GR, eps, phi)[0]/approx-1) < 1e-4
for g in (.1, 1, 5):
    E = andreev(g, g, 0, 0)[0]
    assert abs(E*np.sqrt((1+E)/(1-E))/g-1) < 1e-8
    assert abs(np.arccos(E)-2*np.arctan(E/g)) < 1e-8
half_gap_width = brentq(lambda g: andreev(g, g, 0, 0)[0]-.5, .1, 3)
assert abs(half_gap_width-np.sqrt(3)/2) < 1e-9

# Counterfactual scattering matrices isolate the cause.
g = .1
for phi in (.7, 1.5, 2.5):
    assert round_trip_det(np.cos(phi/2), phi,
                          lambda E: scattering(0, g, g, 0)) < 1e-10


def magnitude_only(E):
    T = g*g/(E*E+g*g)
    r, t = np.sqrt(1-T), 1j*np.sqrt(T)
    return np.array([[r, t], [t, r]])


def phase_only(E, width=g):
    t = scattering(E, width, width, 0)[0, 1]
    return np.array([[0, t/abs(t)], [t/abs(t), 0]])


assert min(round_trip_det(E, 0, magnitude_only)
           for E in np.linspace(0, .99, 300)) > .05
assert round_trip_det(1-1e-12, 0, magnitude_only) < 1e-9


def phase_root(width):
    return brentq(lambda E: np.arccos(E)-np.arctan(E/width), 1e-9, 1-1e-9)


phase_only_energy = phase_root(g)
assert round_trip_det(phase_only_energy, 0, phase_only) < 1e-10
assert abs(phase_root(1e-4)/np.sqrt(1e-4)-1) < .01

# First-order charging slope against a two-orbital many-electron problem.
lower, Z, I2 = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
ops = []
for i in range(4):
    op = np.eye(1)
    for j in range(4):
        op = np.kron(op, Z if j < i else lower if j == i else I2)
    ops.append(op)
dU, dD, sU, sD = ops
v = .4
H0 = v*(dU.T@sU+dD.T@sD)+sU.T@sD.T
H0 = H0+H0.T
HU = (dU.T@dU-np.eye(16)/2)@(dD.T@dD-np.eye(16)/2)
number = np.rint(np.diag(sum(op.T@op for op in ops))).astype(int)
even, odd = np.where(number % 2 == 0)[0], np.where(number % 2 == 1)[0]


def many_electron_energy(U):
    H = H0+U*HU
    return (np.linalg.eigvalsh(H[np.ix_(odd, odd)])[0]
            - np.linalg.eigvalsh(H[np.ix_(even, even)])[0])


small_bdg = np.array([[0, 0, v, 0], [0, 0, 0, -v],
                      [v, 0, 0, 1], [0, -v, 1, 0]])
Eb, vb = np.linalg.eigh(small_bdg)
ib = np.searchsorted(Eb, 0)
Fb = abs(np.sum(vb[0, :ib]*vb[1, :ib]))
Wb = vb[0, ib]**2+vb[1, ib]**2
slope = (many_electron_energy(1e-4)-many_electron_energy(-1e-4))/2e-4
assert abs(many_electron_energy(0)-Eb[ib]) < 1e-10
assert abs(slope+Fb*Wb) < 1e-6
assert many_electron_energy(1.0) < 0  # doublet becomes the ground state

# Worked example: rough Nb gap and a tunable dot, all energies in meV.
gap, G = 1.5, .15
E0, X0 = andreev(G, G, 0, 0, gap)
W0 = X0**2/(X0**2-E0**2+G*X0)
Ed, Wd, F = discretized(G/gap, G/gap, [0], 0)
Ef = discretized(G/gap, G/gap, [0], 0, step=.15)[0]
assert abs(Ed-Ef) < 1e-5
meV = e*1e-3
print(f"Nb gap, rough input: {gap:.3f} meV")
print(f"Gamma_L = Gamma_R: {G:.3f} meV; half-width gamma: {G:.3f} meV")
print(f"gamma/Delta: {G/gap:.4f}")
print(f"E at phase 0: {E0:.5f} meV = {E0*meV/h/1e9:.2f} GHz (E/h)")
print(f"X at phase 0: {X0:.5f} meV")
print(f"Narrow formula at phase 0: {G/(1+G/gap):.5f} meV")
print(f"Normal transmission at E=0: {abs(scattering(0,G,G,0)[0,1])**2:.4f}")
print(f"Normal transmission at E: {abs(scattering(E0,G,G,0)[0,1])**2:.4f}")
print(f"Weight on level: {W0:.4f}")
print(f"Resonance delay hbar/gamma: {hbar/(G*meV)*1e12:.3f} ps")
print(f"Gap time hbar/Delta: {hbar/(gap*meV)*1e12:.3f} ps")
print("Phase (deg), full E, narrow formula, frozen-S E (meV):")
for degrees in (0, 60, 90, 120, 180):
    phi = np.radians(degrees)
    c = abs(np.cos(phi/2))
    print(f"  {degrees:3d}  {andreev(G,G,0,phi,gap)[0]:.5f}"
          f"  {G*c/(1+G/gap):.5f}  {gap*c:.5f}")
print(f"Transmission-phase-only E, phase 0: {gap*phase_only_energy:.5f} meV")
print(f"sqrt(gamma Delta): {np.sqrt(G*gap):.5f} meV")
print("Phase 0 scan: gamma/Delta, E/Delta, level weight:")
for g in (.01, .1, 1, 10):
    E, X = andreev(g, g, 0, 0)
    print(f"  {g:5.2f}  {E:.5f}  {X*X/(X*X-E*E+g*X):.5f}")
print(f"gamma/Delta for E=Delta/2: {half_gap_width:.5f}")
print(f"E change when Delta doubles: "
      f"{100*(andreev(G,G,0,0,2*gap)[0]/E0-1):.2f} %")
print(f"E change when gamma doubles: "
      f"{100*(andreev(2*G,2*G,0,0,gap)[0]/E0-1):.2f} %")
print("Neglected effects, phase 0 unless stated:")
U, ordinary_U = .05, 2.0
print(f"Charging U, strongly screened input: {U:.3f} meV")
print(f"Pair amplitude |F|: {F:.4f}; slope dE/dU: {-F*Wd:.4f}")
print(f"First-order charging shift: {-U*F*Wd:.5f} meV")
print(f"U for E=0 by first-order extrapolation: {E0/(F*Wd):.4f} meV")
print(f"Ordinary small-dot U, rough input: {ordinary_U:.2f} meV")
for temperature in (.1, 4.2):
    thermal = k*temperature/meV
    occupation = 1/(np.exp(E0/thermal)+1)
    print(f"At {temperature:.1f} K: kT={thermal:.5f} meV, "
          f"Fermi occupation={occupation:.3e}")
detuning = .05
print(f"Detuning {detuning:.3f} meV: E shift "
      f"{andreev(G,G,detuning,0,gap)[0]-E0:.5f} meV")
print(f"Widths 0.20/0.10 meV, phase 180 deg: E "
      f"{andreev(.20,.10,0,np.pi,gap)[0]:.5f} meV")
neighbour = 3.0
for sign, label in ((1, "same"), (-1, "opposite")):
    En = gap*discretized(G/gap, G/gap, [0, neighbour/gap], 0, (1, sign))[0]
    print(f"Neighbour at {neighbour:.1f} meV, {label} parity: "
          f"E shift {En-E0:.5f} meV")
print(f"Gap reduced by 10 %: E shift "
      f"{andreev(G,G,0,0,.9*gap)[0]-E0:.5f} meV")
print(f"Lead-grid shift, step 0.20 to 0.15: {gap*abs(Ed-Ef):.2e} meV")
print(f"Largest pole/diagonalization difference: {max_difference:.2e} Delta")
print("tests ok")
```

It prints:

```
Nb gap, rough input: 1.500 meV
Gamma_L = Gamma_R: 0.150 meV; half-width gamma: 0.150 meV
gamma/Delta: 0.1000
E at phase 0: 0.13688 meV = 33.10 GHz (E/h)
X at phase 0: 1.49374 meV
Narrow formula at phase 0: 0.13636 meV
Normal transmission at E=0: 1.0000
Normal transmission at E: 0.5456
Weight on level: 0.9157
Resonance delay hbar/gamma: 4.388 ps
Gap time hbar/Delta: 0.439 ps
Phase (deg), full E, narrow formula, frozen-S E (meV):
    0  0.13688  0.13636  1.50000
   60  0.11843  0.11809  1.29904
   90  0.09661  0.09642  1.06066
  120  0.06825  0.06818  0.75000
  180  0.00000  0.00000  0.00000
Transmission-phase-only E, phase 0: 0.46263 meV
sqrt(gamma Delta): 0.47434 meV
Phase 0 scan: gamma/Delta, E/Delta, level weight:
   0.01  0.00990  0.99019
   0.10  0.09126  0.91573
   1.00  0.54369  0.56438
  10.00  0.98094  0.03707
gamma/Delta for E=Delta/2: 0.86603
E change when Delta doubles: 4.48 %
E change when gamma doubles: 84.85 %
Neglected effects, phase 0 unless stated:
Charging U, strongly screened input: 0.050 meV
Pair amplitude |F|: 0.4339; slope dE/dU: -0.3973
First-order charging shift: -0.01987 meV
U for E=0 by first-order extrapolation: 0.3445 meV
Ordinary small-dot U, rough input: 2.00 meV
At 0.1 K: kT=0.00862 meV, Fermi occupation=1.263e-07
At 4.2 K: kT=0.36193 meV, Fermi occupation=4.066e-01
Detuning 0.050 meV: E shift 0.00740 meV
Widths 0.20/0.10 meV, phase 180 deg: E 0.04547 meV
Neighbour at 3.0 meV, same parity: E shift -0.00040 meV
Neighbour at 3.0 meV, opposite parity: E shift -0.00000 meV
Gap reduced by 10 %: E shift -0.00127 meV
Lead-grid shift, step 0.20 to 0.15: 1.72e-08 meV
Largest pole/diagonalization difference: 5.28e-07 Delta
tests ok
```
